\section*{Working notes: the rate maximum of a competitive surface reaction}

I treat the reaction of two adsorbates, A and B, that compete for the same sites. My premises are these. All sites are equivalent, and each holds at most one adsorbate. The adsorbates do not interact and are randomly distributed. The gases are ideal, and the temperature is fixed. Adsorption and desorption stay in equilibrium while the surface reaction runs. That reaction is irreversible, and its products occupy no sites.

I write $\theta_A$, $\theta_B$ and $\theta_*$ for the fractions of sites that are covered by A, covered by B and empty. The rate $r$ counts reaction events per site and time, and the number of neighbours of a site is absorbed into the rate constant $k$.

\subsection*{Problem 1. From site balance to rate law}

A and B adsorb without dissociating, with equilibrium constants $K_A$ and $K_B$. Find the coverages and the rate at partial pressures $p_A$ and $p_B$.

\textbf{Solution.} For A, adsorption proceeds at the rate $k_{\mathrm{ads}}p_A\theta_*$ and desorption at $k_{\mathrm{des}}\theta_A$. Equating them, with $K_A=k_{\mathrm{ads}}/k_{\mathrm{des}}$, gives $\theta_A=K_Ap_A\theta_*$. The same argument for B gives $\theta_B=K_Bp_B\theta_*$. I shorten the products to
\begin{equation}
a=K_Ap_A,\qquad b=K_Bp_B .
\end{equation}
The fractions add up to one, so $\theta_*(1+a+b)=1$ and
\begin{equation}
\theta_*=\frac{1}{1+a+b},\qquad
\theta_A=\frac{a}{1+a+b},\qquad
\theta_B=\frac{b}{1+a+b}.
\label{eq:cov}
\end{equation}
In a random arrangement the number of neighbouring A--B pairs is proportional to $\theta_A\theta_B$. The rate law is therefore
\begin{equation}
r=k\,\theta_A\theta_B=\frac{k\,ab}{(1+a+b)^2}
=\frac{k\,K_AK_B\,p_Ap_B}{(1+K_Ap_A+K_Bp_B)^2}.
\label{eq:rate}
\end{equation}

\subsection*{Problem 2. One coverage instead of two}

Hold $p_B>0$ fixed. Express the rate through $\theta_A$ alone.

\textbf{Solution.} Without A, the coverage of B would be
\begin{equation}
\theta_{B0}=\frac{b}{1+b}.
\label{eq:b0}
\end{equation}
With A present, the fraction of sites free of A is
\begin{equation}
1-\theta_A=\frac{1+b}{1+a+b}.
\end{equation}
Multiplying this fraction by $\theta_{B0}$ gives $b/(1+a+b)$, which is $\theta_B$. Hence
\begin{equation}
\theta_B=\theta_{B0}(1-\theta_A),\qquad
r=k\,\theta_{B0}\,\theta_A(1-\theta_A).
\label{eq:parabola}
\end{equation}
I read this as B filling the sites that A leaves free to the same fraction $\theta_{B0}$ as it would fill the whole surface. At fixed $p_B$ the prefactor $k\theta_{B0}$ is constant, so the rate is a parabola in $\theta_A$.

\subsection*{Problem 3. Position and height of the maximum}

Find the pressure of A that maximizes the rate at fixed $p_B$, show that there is one such pressure, and find the maximum rate.

\textbf{Solution.} First I check that $\theta_A$ can serve as the variable. From \eqref{eq:cov},
\begin{equation}
\frac{\partial\theta_A}{\partial a}=\frac{1+b}{(1+a+b)^2}>0 ,
\end{equation}
and $\theta_A$ rises from 0 at $a=0$ towards 1 as $a\to\infty$. Each value between 0 and 1 thus belongs to one pressure. Completing the square,
\begin{equation}
\theta_A(1-\theta_A)=\frac14-\left(\theta_A-\frac12\right)^2 ,
\end{equation}
shows a single maximum at $\theta_A=1/2$. By \eqref{eq:cov} this means $2a=1+a+b$, so
\begin{equation}
K_Ap_A^{\mathrm{opt}}=1+K_Bp_B,\qquad
r_{\max}=\frac{k\,\theta_{B0}}{4}=\frac{k}{4}\,\frac{K_Bp_B}{1+K_Bp_B}.
\label{eq:max}
\end{equation}
Differentiating \eqref{eq:rate} directly gives the same position:
\begin{equation}
\frac{\partial r}{\partial a}=\frac{k\,b\,(1+b-a)}{(1+a+b)^3},
\end{equation}
which is positive for $a<1+b$ and negative for $a>1+b$.

At the maximum, A covers half of the sites, B covers $\theta_{B0}/2$, and $(1-\theta_{B0})/2$ remain empty. Raising $p_B$ moves the optimum to a higher $p_A$ and increases $r_{\max}$. Since $\theta_{B0}<1$ at finite pressure, $r_{\max}$ stays below $k/4$ and approaches it as $p_B\to\infty$.

\subsection*{Problem 4. Reaction order and shape of the curve}

The order in A is $n_A=\partial\ln r/\partial\ln p_A$ at fixed $p_B$ and temperature. Find its range, and find the pressures at which the rate is half its maximum.

\textbf{Solution.} The part of $\ln r$ that depends on $a$ is $\ln a-2\ln(1+a+b)$. Applying $a\,\partial/\partial a$ gives
\begin{equation}
n_A=1-\frac{2a}{1+a+b}=1-2\theta_A .
\label{eq:order}
\end{equation}
The order falls from $+1$ in the limit $p_A\to0$, through 0 at the maximum, to $-1$ in the limit $p_A\to\infty$.

For the shape I measure the pressure in units of its optimum, $x=p_A/p_A^{\mathrm{opt}}$, so that $a=x(1+b)$. Then $\theta_A=x/(1+x)$, and \eqref{eq:parabola} and \eqref{eq:order} become
\begin{equation}
\frac{r}{r_{\max}}=\frac{4x}{(1+x)^2},\qquad
n_A=\frac{1-x}{1+x}.
\label{eq:shape}
\end{equation}
The constants $k$, $K_A$, $K_B$ and the pressure $p_B$ have dropped out of both expressions. Replacing $x$ by $1/x$ leaves $r$ unchanged and reverses the sign of $n_A$, so on a logarithmic pressure axis the rate curve is symmetric about its maximum.

Half the maximum rate requires $8x=(1+x)^2$, or $x^2-6x+1=0$, with the roots
\begin{equation}
x_\pm=3\pm2\sqrt2 .
\label{eq:half}
\end{equation}
Their ratio is 34.0, which is the factor in $p_A$ between the two half-rate points.

\subsection*{Problem 5. Ethene and hydrogen on copper}

A copper wiring film is in contact with ethene (A) and hydrogen. In my model ethene occupies one site, and $\mathrm{H_2}$ dissociates into two atoms on neighbouring sites of the same kind. The slow step is $\mathrm{C_2H_4^*+H^*\to C_2H_5^*+{}^*}$. A second hydrogen atom then turns the ethyl group into gaseous ethane so fast that I set the ethyl coverage to zero. How do the results change?

\textbf{Solution.} Dissociative adsorption needs a pair of empty sites, and desorption needs a pair of hydrogen atoms. For a random arrangement the balance is
\begin{equation}
k_{\mathrm{ads}}\,p_{\mathrm{H_2}}\theta_*^2=k_{\mathrm{des}}\,\theta_{\mathrm H}^2 .
\end{equation}
With $K_{\mathrm H}=k_{\mathrm{ads}}/k_{\mathrm{des}}$, now formed from the constants of this balance, I get
\begin{equation}
\theta_{\mathrm H}=s\,\theta_*,\qquad s=\sqrt{K_{\mathrm H}p_{\mathrm{H_2}}} .
\end{equation}
This is the relation for B in Problem 1 with $b$ replaced by $s$. Each slow step leads to one ethane molecule, so the ethane rate per site is
\begin{equation}
r=\frac{k\,a\,s}{(1+a+s)^2}.
\label{eq:eth}
\end{equation}
At fixed hydrogen pressure every step of Problems 2 to 4 carries over:
\begin{equation}
K_Ap_A^{\mathrm{opt}}=1+\sqrt{K_{\mathrm H}p_{\mathrm{H_2}}},\qquad
r_{\max}=\frac{k}{4}\,\frac{s}{1+s}.
\label{eq:ethmax}
\end{equation}

The order in hydrogen does change. Because $\ln s$ varies half as fast as $\ln p_{\mathrm{H_2}}$,
\begin{equation}
n_{\mathrm{H_2}}=\frac12\left(1-2\theta_{\mathrm H}\right)=\frac12-\theta_{\mathrm H}.
\end{equation}
At fixed ethene pressure it runs from $+1/2$ to $-1/2$ and vanishes at $s=1+a$. At the ethene optimum $a=1+s$, the hydrogen coverage is $\theta_{\mathrm H}=s/(2+2s)$, and therefore
\begin{equation}
n_{\mathrm{H_2}}=\frac{1}{2(1+s)}>0 .
\label{eq:nh}
\end{equation}
More hydrogen still raises the rate there. The conditions $a=1+s$ and $s=1+a$ contradict each other, so no pair of finite pressures makes both orders vanish.

\subsection*{Problem 6. Numbers for the copper film}

The hydrogen pressure is 40 kPa. I assume $K_A=$ 0.05 kPa$^{-1}$, $K_{\mathrm H}=$ 0.01 kPa$^{-1}$, $k=$ 0.2 s$^{-1}$ and a site density of 1.5 × 10¹⁵ cm$^{-2}$. These are parameters of the model, and the results below belong to it. Find the best ethene pressure and the rate there. Then judge a feed with 100 kPa of ethene, and find the effect of four times the hydrogen pressure.

\textbf{Solution.} The hydrogen term is $s=$ 0.632. From \eqref{eq:ethmax} the best ethene pressure is 32.6 kPa, and the maximum rate is 0.0194 ethane molecules per site and second. Multiplied by the site density, this is 2.91 × 10¹³ molecules per cm$^2$ and second. Half of the sites then carry ethene, a fraction 0.194 carries hydrogen, and a fraction 0.306 is empty. By \eqref{eq:nh} the order in hydrogen is 0.306.

By \eqref{eq:half} the rate is at least half its maximum between 5.60 and 190 kPa of ethene.

The feed with 100 kPa lies above the optimum, at $x=$ 3.06. Equation \eqref{eq:shape} gives an order in ethene of −0.508 and a rate of 0.742 times the maximum. The order is negative, so a small increase in ethene pressure lowers the rate. Reducing the ethene pressure to its optimum, with hydrogen unchanged, raises the rate by a factor of 1.35.

Four times the hydrogen pressure, 160 kPa, doubles $s$. The best ethene pressure moves up by $s/K_A$ to 45.3 kPa. The ratio of the new maximum rate to the old one is
\begin{equation}
\frac{r_{\max}'}{r_{\max}}=\frac{2s}{1+2s}\,\frac{1+s}{s}=\frac{2(1+s)}{1+2s},
\end{equation}
which is 1.44 here. To collect this gain I have to raise the ethene pressure along with the hydrogen pressure, so that ethene again covers half of the sites.